# Normal contraction of a coherent boron-doped silicon layer

## Problem

Substitutional boron makes the silicon lattice smaller. Consider a uniform boron-doped layer which, if detached and free of stress, would be cubic with lattice parameter

$$a_f=a_s(1-f),\qquad f=0.001,$$

where $a_s$ is the lattice parameter of undoped silicon. The layer is grown on a thick undoped (001) wafer. It is coherent: its in-plane lattice parameter is $a_s$. Its top surface is free, and its Poisson ratio is $\nu=0.28$.

(a) Show that the normal lattice parameter of the layer is smaller than $a_s$ by 0.178 percent.

(b) State what $\nu$ means for cubic silicon. Find how the answer depends on $\nu$, and what it becomes on a (111) wafer.

(c) Estimate the corrections from finite strain and from bending of the wafer, for a layer thickness $h=100$ nm and a wafer thickness $H=725$ µm.

(d) Estimate whether such a layer can remain coherent, and find the contraction if it relaxes.

(e) Find the separation of the layer and substrate 004 X-ray peaks at wavelength 0.15406 nm. Then deduce the substitutional boron concentration and the sheet resistance. Take $a_s=0.5431$ nm, a fractional contraction per unit boron concentration $\beta=5\times10^{-24}$ cm³, and a hole mobility $\mu=40$ cm²/Vs. The last two are rough values.

## Solution

### (a) The normal contraction

Two reference lengths must be kept apart. The contractions $f$ and $c$ are measured from the substrate and counted positive when the layer is smaller. Elastic strain is measured from the free layer, because that is the state without stress, and is positive in tension.

Matching to the substrate stretches the layer from $a_f$ to $a_s$ in both in-plane directions. The in-plane elastic strain is therefore

$$e_p=\frac{a_s-a_f}{a_f}=\frac{1}{1-f}-1=\frac{f}{1-f}.$$

For $f=0.001$ this is 0.1001 percent, a tension.

Let $\sigma_p$ be the equal stress in the two in-plane directions and $\sigma_n$ the normal stress. Hooke's law for an isotropic solid with Young modulus $E$ reads

$$e_p=\frac{\sigma_p-\nu(\sigma_p+\sigma_n)}{E},\qquad
e_n=\frac{\sigma_n-2\nu\sigma_p}{E}.$$

Nothing pulls on the top surface, so $\sigma_n=0$ there. In a uniform layer, force balance keeps it zero throughout the thickness. The first relation then gives

$$\sigma_p=\frac{E}{1-\nu}\,e_p,$$

and the second gives

$$e_n=-\frac{2\nu}{E}\,\sigma_p=-r\,e_p,\qquad r=\frac{2\nu}{1-\nu}.$$

The layer is stretched in plane and responds by becoming thinner. The normal lattice parameter $a_n$ follows by applying this elastic strain to the free layer:

$$\frac{a_n}{a_s}=(1-f)(1+e_n)
=(1-f)\left(1-r\frac{f}{1-f}\right)=1-f-rf.$$

The factor $1-f$ has cancelled, so no expansion in small $f$ was needed within this linear law. Writing $a_n=a_s(1-c)$,

$$c=f(1+r)=f\,\frac{1-\nu+2\nu}{1-\nu}
=f\,\frac{1+\nu}{1-\nu}.$$

With the given numbers,

$$r=\frac{0.56}{0.72}=0.7778,\qquad
c=0.100\%\times\frac{1.28}{0.72}=0.178\%,$$

as was to be shown. Of this, 0.100 percent is the contraction the layer would have anyway, and 0.0778 percent is the elastic response to being stretched in plane. The normal lattice parameter is $0.5431\,(1-0.001778)=0.54213$ nm.

Two limits show how the terms work. For $\nu=0$ the normal direction does not respond to in-plane stretching, and $c=f$. For $\nu\to1/2$ the elastic volume change, to first order in strain, is

$$2e_p+e_n=2e_p\,\frac{1-2\nu}{1-\nu}\to0.$$

The free layer has lost a volume fraction $3f$ to first order. Since the in-plane dimensions are restored and elasticity cannot change the volume, the whole loss must appear in the normal direction. The formula indeed gives $c=3f$.

### (b) Cubic elasticity and wafer orientation

Silicon is cubic, not isotropic. On a (001) wafer the normal and in-plane axes can be taken along the cube axes, where normal strains cause no shear stress. The free-surface condition is

$$\sigma_n=C_{11}e_n+2C_{12}e_p=0
\quad\Longrightarrow\quad r=\frac{2C_{12}}{C_{11}}.$$

If the Poisson ratio is defined by $\nu=C_{12}/(C_{11}+C_{12})$, which is the ratio for a pull along a cube axis, then $1-\nu=C_{11}/(C_{11}+C_{12})$. Hence $2\nu/(1-\nu)=2C_{12}/C_{11}$, and the formula of part (a) is unchanged.

Rough elastic constants of silicon are $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$ GPa. They give $\nu=64/230=0.278$ and $c=0.177$ percent, so the stated $\nu=0.28$ suits a (001) wafer.

The sensitivity to $\nu$ follows from

$$\frac{dc}{d\nu}=f\,\frac{(1-\nu)+(1+\nu)}{(1-\nu)^2}
=\frac{2f}{(1-\nu)^2}.$$

A change of 0.01 in $\nu$ moves $c$ by about 0.004 percentage points: the values are 0.1740 percent at $\nu=0.27$ and 0.1817 percent at $\nu=0.29$. The third digit of 0.178 percent thus belongs to the stated inputs. It is not a material constant known to that accuracy.

On a (111) wafer the normal is $\mathbf n=(1,1,1)/\sqrt3$. By threefold symmetry the strain is $e_p$ in every in-plane direction and $e_n$ along $\mathbf n$. In the cube axes,

$$e_{ij}=e_p\delta_{ij}+(e_n-e_p)n_in_j.$$

Each diagonal component is $(2e_p+e_n)/3$, and each off-diagonal component is $(e_n-e_p)/3$. The corresponding stresses are

$$\sigma_{\rm diag}=(C_{11}+2C_{12})\frac{2e_p+e_n}{3},\qquad
\sigma_{\rm off}=2C_{44}\frac{e_n-e_p}{3}.$$

The factor 2 appears because the shear stress is $C_{44}$ times the engineering shear, which is twice the tensor component. The traction on the surface points along $\mathbf n$ by symmetry, with magnitude $\sigma_{\rm diag}+2\sigma_{\rm off}$. Setting it to zero and multiplying by 3,

$$(C_{11}+2C_{12})(2e_p+e_n)+4C_{44}(e_n-e_p)=0.$$

Collecting $e_n$ and $e_p$ gives $e_n=-r_{111}e_p$ with

$$r_{111}=\frac{2(C_{11}+2C_{12}-2C_{44})}{C_{11}+2C_{12}+4C_{44}}
=\frac{268}{614}=0.436.$$

The contraction is then $f(1+r_{111})=0.144$ percent. For the same free contraction, orientation matters far more than a change of 0.01 in $\nu$.

### (c) Finite strain and wafer bending

**Finite strain.** Part (a) used a linear relation between changes of length. To see the size of a nonlinear correction, take instead an elastic energy quadratic in the Green strain $\mathcal E=(\Lambda^2-1)/2$, where $\Lambda$ is the ratio of stretched to free length. The vanishing normal force now gives $\mathcal E_n=-r\mathcal E_p$. With $\Lambda_p=1+e_p$,

$$\mathcal E_p=e_p+\tfrac12e_p^2.$$

Inverting the definition for the normal direction, to second order,

$$\Lambda_n=\sqrt{1+2\mathcal E_n}
\simeq1+\mathcal E_n-\tfrac12\mathcal E_n^2
\simeq1-re_p-\tfrac12(r+r^2)e_p^2.$$

The last term adds $\tfrac12(r+r^2)f^2$ to the contraction at leading order, or 0.000069 percentage points. This model leaves out third-order elastic constants, which enter at the same order in $f$. The result is therefore a scale for the correction, not a full value.

**Bending.** The stretched layer pulls inward on the wafer, whose upper face is compressed. Let $z$ run from the bottom of the wafer, and let the in-plane strain of the wafer be $e_0+\kappa z$. Take the same biaxial modulus $M=E/(1-\nu)$ in layer and wafer. For $h\ll H$ the layer carries a force per unit width $Mfh$ at $z=H$. Zero total force and zero total moment about $z=0$ require

$$e_0H+\tfrac12\kappa H^2=-fh,\qquad
\tfrac12e_0H^2+\tfrac13\kappa H^3=-fhH.$$

Multiplying the first equation by $H/2$ and subtracting it from the second leaves $\kappa H^3/12=-fhH/2$. Thus

$$\kappa=-\frac{6fh}{H^2},\qquad e_0=\frac{2fh}{H},\qquad
e_0+\kappa H=-\frac{4fh}{H}.$$

The interface strain is $-0.000055$ percent, and the radius of curvature is $1/|\kappa|=876$ m. The layer is stretched slightly less than assumed, so its contraction relative to unstrained silicon falls by $4rfh/H=0.000043$ percentage points. The positive number 0.000043 in the check's output is the change in normal strain, $-r(e_0+\kappa H)$; the contraction itself decreases by that amount.

The silicon just below the interface has the same extra in-plane strain and, for equal elastic constants, the same extra normal strain. The difference between layer and adjacent substrate is therefore unchanged to first order.

### (d) Can the layer remain coherent?

With the rough value $E=130$ GPa, the layer stress is $Mf=130\times0.001/0.72$ GPa, or 181 MPa in tension. Dislocations at the interface can relieve it. Their formation becomes favourable when the elastic energy released exceeds the energy of the dislocation line.

Let the dislocation have Burgers vector length $b=a_s/\sqrt2=0.3840$ nm. Let $\alpha$ be the angle between the Burgers vector and the line, and $\lambda$ the angle between the Burgers vector and the in-plane normal to the line. For the usual 60-degree dislocation on a (001) wafer, $\cos\alpha=\cos\lambda=1/2$.

The dislocation removes a misfit displacement $b\cos\lambda$ across its line. The layer force per unit width is $Mfh$, so the energy released per unit length is

$$W=Mfh\,b\cos\lambda.$$

For the line energy, isotropic elasticity is used. The screw part $b\cos\alpha$ has shear strain $b\cos\alpha/(2\pi\rho)$ at distance $\rho$. Integrating the energy density $\tfrac12G(\text{shear strain})^2$, where $G$ is the shear modulus, over rings of area $2\pi\rho\,d\rho$ gives the coefficient $Gb^2\cos^2\alpha/(4\pi)$ in front of a logarithm. The edge part $b\sin\alpha$ has the standard shear stress $Gb\sin\alpha/[2\pi(1-\nu)\rho]$ on its glide plane. The work of creating the displacement is half of stress times displacement, integrated over that plane, so its coefficient is $Gb^2\sin^2\alpha/[4\pi(1-\nu)]$. The sum is

$$\frac{Gb^2}{4\pi}\left(\cos^2\alpha+\frac{\sin^2\alpha}{1-\nu}\right)
=\frac{Gb^2(1-\nu\cos^2\alpha)}{4\pi(1-\nu)}.$$

The logarithm is cut off at about $b$ near the core and at about $h$ outside, where the free surface screens the field. A rough core energy is included by writing $\ln(h/b)+1$. Since $E=2G(1+\nu)$, the modulus is $M=2G(1+\nu)/(1-\nu)$. Equating released energy and line energy at $h=h_c$, the factors $G$ and $1-\nu$ cancel:

$$h_c=\frac{b(1-\nu\cos^2\alpha)}{8\pi f(1+\nu)\cos\lambda}
\left[\ln\frac{h_c}{b}+1\right].$$

The solution is $h_c\approx156$ nm. The 100 nm layer lies below this limit, so coherence is a reasonable assumption. The isotropic line energy, with $G$ taken from the cube-axis Young modulus, is too low for cubic silicon. With the anisotropic constants of part (b), the same balance gives about 197 nm. The core term is also rough, so the estimate does not replace a measurement of the in-plane lattice parameter.

Suppose that a fraction $R$ of the in-plane misfit has been relaxed. The remaining elastic strain is $(1-R)f$ to first order, and

$$c(R)\simeq f\,[1+r(1-R)].$$

The normal contraction falls from 0.178 percent at $R=0$ to 0.100 percent at $R=1$. A measured $c$ alone cannot separate a small $f$ in a coherent layer from a larger $f$ in a relaxed one.

Patterning offers another route to relaxation. In a narrow, tall ridge, far above its base, the stress across the width can vanish while the length remains matched. With stress along the ridge alone, $e_n=-\nu e_p$. Repeating the last step of part (a) gives $c=f(1+\nu)$ for a ridge along a cube axis, a value between the relaxed and coherent results.

### (e) X-ray peaks, boron and sheet resistance

The 004 planes are parallel to the surface, so their spacing $d=a/4$ measures the normal lattice parameter. Bragg's law $2d\sin\theta=\lambda_X$, with X-ray wavelength $\lambda_X$, gives for the substrate

$$\sin\theta_s=\frac{2\lambda_X}{a_s}
=\frac{0.30812}{0.5431},\qquad \theta_s=34.565^\circ.$$

At fixed wavelength, $d\sin\theta$ is constant. A fractional reduction $c$ in $d$ therefore needs a fractional increase $c$ in $\sin\theta$, to first order: $\cos\theta_s\,\Delta\theta=c\sin\theta_s$. Thus

$$\Delta\theta\simeq c\tan\theta_s.$$

Bragg's law without this expansion gives 253 arcsec in $\theta$. The layer peak lies at the larger angle because its planes are closer together.

A thin layer also has a broad peak. The waves from $N=h/d$ planes add to an intensity proportional to $\sin^2(Nx)/\sin^2x$, with $x=2\pi d\sin\theta/\lambda_X$. Near the peak, for large $N$, the intensity falls to half when $Nx$ has moved by 1.392, the root of $(\sin u/u)^2=1/2$. Since $N\,\delta x=2\pi h\cos\theta\,\delta\theta/\lambda_X$, the full width is

$$2\,\delta\theta=\frac{1.392\,\lambda_X}{\pi h\cos\theta}.$$

This is 171 arcsec for 100 nm. The separation exceeds the width, but not by a large factor. This kinematic estimate leaves out instrument broadening and interference between the layer and substrate waves. Interference also shifts the peak: for an ideal abrupt interface, adding the substrate waves to the same sum puts the layer maximum about 228 arcsec from the substrate peak, not 253. Reading $c$ directly from that maximum would make it about 10 percent too small, so a real profile should be fitted as a whole.

To obtain the boron concentration, the elastic part must first be removed:

$$f=c\,\frac{1-\nu}{1+\nu},\qquad
N_B=\frac{f}{\beta}=\frac{0.001}{5\times10^{-24}\ {\rm cm^3}}
=2.0\times10^{20}\ {\rm cm^{-3}}.$$

Using $c$ in place of $f$ would give $3.6\times10^{20}$ cm⁻³, which is 78 percent too high relative to the correct value in this model. The same error would make the predicted sheet resistance too low by a factor of 1.78 if the mobility and thickness were held fixed.

The substitutional dose is $N_Bh=2.0\times10^{15}$ cm⁻², since 100 nm is $10^{-5}$ cm. If each substitutional atom supplies one mobile hole, the sheet resistance is

$$R_s=\frac{1}{qN_Bh\mu}\approx78\ \Omega\text{ per square},$$

where $q$ is the elementary charge.

Surface depletion removes some of these holes. In a fully depleted region of width $w$ the field grows linearly to $qN_Bw/\varepsilon$, where $\varepsilon$ is the permittivity. Integrating it gives a potential drop $V=qN_Bw^2/(2\varepsilon)$, or

$$w=\sqrt{\frac{2\varepsilon V}{qN_B}}.$$

For a rough band bending of 0.5 V and relative permittivity 11.7, $w=1.8$ nm. The conducting thickness falls by 1.8 percent, and $R_s$ rises to about 79 Ω per square. This abrupt-depletion picture is at its limit here. The holes are degenerate at this concentration, and the mean boron spacing $N_B^{-1/3}=1.7$ nm is as large as $w$. The result gives only the scale of the correction, about 2 percent. The uncertainty of the rough mobility is likely to matter more.

These parameters resemble a heavily boron-doped silicon contact layer, for which active concentrations of order $10^{20}$ cm⁻³ are a realistic scale. In a real layer, the assumptions of uniform composition, full coherence and one hole per boron atom each need to be checked. Complete relaxation would lower the normal contraction from 0.178 to 0.100 percent at the same $f$. Boron in clusters or interstitial sites need not have the assumed $\beta$ or supply one hole per atom, so strain and electrical data then need separate interpretation. If the layer also contains germanium, its lattice expansion opposes the boron contraction and must be included in $f$ before the elastic formula is used.

## Table of computed values

```
Free contraction f: 0.100 percent
Poisson ratio: 0.28
In-plane elastic strain: 0.1001 percent
Elastic ratio r: 0.7778
Elastic part of contraction, r*f: 0.0778 percent
Multiplier (1+nu)/(1-nu): 1.7778
Normal contraction, formula: 0.1778 percent
Normal contraction, tensor: 0.1778 percent
Contraction at nu=0.27: 0.1740 percent
Contraction at nu=0.29: 0.1817 percent
Rough C11, C12, C44: 166, 64, 80 GPa
Cubic (001) Poisson ratio: 0.2783
Cubic (001) contraction: 0.1771 percent
Cubic (111) contraction: 0.1436 percent
Finite-strain change: 0.000069 percentage points
Layer thickness: 100 nm
Wafer thickness: 725 micrometres
Interface strain from bending: -0.000055 percent
Contraction change from bending: 0.000043 percentage points
Wafer curvature radius: 876 m
Rough Young modulus: 130 GPa
In-plane tensile stress: 180.6 MPa
Burgers vector length: 0.3840 nm
Estimated coherence limit: 156 nm
Substrate lattice parameter: 0.5431 nm
Layer normal lattice parameter: 0.54213 nm
X-ray wavelength: 0.15406 nm
Substrate 004 Bragg angle: 34.565 degrees
Peak separation in theta: 253.2 arcsec
Layer peak width in theta: 171.0 arcsec
Rough contraction per boron density: 5.0e-24 cm3
Substitutional boron: 2.000e+20 cm^-3
Boron if c is mistaken for f: 3.556e+20 cm^-3
Substitutional dose: 2.000e+15 cm^-2
Rough hole mobility: 40 cm2/Vs
Sheet resistance: 78.0 ohm per square
Rough surface band bending: 0.5 V
Relative permittivity: 11.7
Surface depletion width: 1.80 nm
Sheet resistance with depletion: 79.4 ohm per square
```
